# Brooks-Herring mobility with the logarithm frozen at 3kT

**Q.** You want one closed formula for the mobility of carriers scattered by charged impurities. A bare Coulomb potential scatters at any distance. Why should there be a finite answer?

**A.** Because the other carriers screen each ion. Take one isotropic parabolic band of mass \(m\), containing \(n\) carriers per volume, and \(N\) fixed ions of charge magnitude \(Z\) per volume, in a medium of static relative permittivity \(\kappa\). I use atomic units, \(\hbar=m_e=e=1\), and write \(T\) for the thermal energy \(k_BT\).

Let \(U(r)\) be the potential energy of a carrier near one ion. Nondegenerate carriers in equilibrium have local density \(ne^{-U/T}\), so for \(|U|\ll T\) the density changes by \(\delta n=-nU/T\). Let \(s=\pm1\) be the carrier charge and \(Q=\pm Z\) the ion charge. Poisson's equation, multiplied by \(s\) to turn potential into potential energy, reads
\[
\nabla^2U=-\frac{4\pi}{\kappa}\left[sQ\,\delta(\mathbf r)+\delta n\right],
\]
where \(s^2=1\) was used. Inserting \(\delta n\) gives
\[
(\nabla^2-\beta^2)U=-\frac{4\pi sQ}{\kappa}\delta(\mathbf r),\qquad
\beta^2=\frac{4\pi n}{\kappa T}.
\]
In Fourier space \(\nabla^2\to-q^2\), hence
\[
U_q=\frac{4\pi sQ}{\kappa(q^2+\beta^2)},\qquad
U(r)=\frac{sQ}{\kappa r}e^{-\beta r}.
\]
The screening length is \(L=1/\beta\). The linearization fails close to the ion, where \(|U|\) exceeds \(T\); the error this causes is not calculated here.

**Q.** You will now introduce a relaxation time. Is that another approximation?

**A.** Not for this scattering. The ions are heavy, so collisions conserve energy, and the transition rate \(W(\mathbf k,\mathbf k')\) depends only on \(k\) and the angle \(\theta\) between \(\mathbf k\) and \(\mathbf k'\). With a weak force \(F\) along \(z\), write \(f=f_0+f_1\). Since \(\partial f_0/\partial k_z=v_z\,\partial f_0/\partial E\), the steady Boltzmann equation to first order in \(F\) is
\[
Fv_z\frac{\partial f_0}{\partial E}
=\sum_{\mathbf k'}W(\mathbf k,\mathbf k')\left[f_1(\mathbf k')-f_1(\mathbf k)\right].
\]
The equilibrium part drops out because \(f_0(\mathbf k')=f_0(\mathbf k)\) at equal energy. Try \(f_1=-F\tau v_z\,\partial f_0/\partial E\), with \(\tau\) a function of energy. The right side becomes
\[
F\tau\frac{\partial f_0}{\partial E}\sum_{\mathbf k'}W\,(v_z-v_z').
\]
Split \(\mathbf v'\) into \(\mathbf v\cos\theta\) and a part perpendicular to \(\mathbf v\). The perpendicular part averages to zero over the azimuth, so \(v_z'\) may be replaced by \(v_z\cos\theta\). The trial form therefore solves the equation if
\[
\frac1\tau=\sum_{\mathbf k'}W(\mathbf k,\mathbf k')(1-\cos\theta).
\]
The factor \(1-\cos\theta\) counts lost forward momentum, so small deflections contribute little.

**Q.** Then calculate the rate, with every factor of \(\pi\) visible.

**A.** I use first-order (Born) scattering and randomly placed ions, whose interference terms average out. The rates of the \(N\) ions then add, and the golden rule gives
\[
\frac1\tau=2\pi N\int\frac{d^3k'}{(2\pi)^3}|U_q|^2(1-\cos\theta)\,\delta(E'-E).
\]
From \(E'=k'^2/2m\) we have \(k'^2dk'=mk'\,dE'\), so the radial integral gives \(mk\). The azimuth gives \(2\pi\). At equal energy \(q^2=2k^2(1-\cos\theta)\). With \(u=1-\cos\theta\),
\[
\frac1\tau=2\pi N\,\frac{mk}{4\pi^2}\,\frac{16\pi^2Z^2}{\kappa^2}
\int_0^2\frac{u\,du}{(2k^2u+\beta^2)^2}.
\]
Put \(w=2k^2u\). Then \(u\,du=w\,dw/(4k^4)\), and the upper limit is \(4k^2\). Since
\[
\frac{w}{(w+\beta^2)^2}=\frac1{w+\beta^2}-\frac{\beta^2}{(w+\beta^2)^2},
\]
the integral is
\[
\frac1{4k^4}\left[\ln(w+\beta^2)+\frac{\beta^2}{w+\beta^2}\right]_0^{4k^2}
=\frac{G(b)}{4k^4},
\]
\[
G(b)=\ln(1+b)-\frac b{1+b},\qquad b=\frac{4k^2}{\beta^2}.
\]
The constants in front multiply to \(8\pi Z^2Nmk/\kappa^2\), so
\[
\frac1\tau=\frac{2\pi Z^2Nm}{\kappa^2k^3}G(b).
\]
With \(k^3=(2mE)^{3/2}\) this becomes
\[
\tau(E)=\frac{\kappa^2\sqrt{2m}\,E^{3/2}}{\pi Z^2N\,G(b)}.
\]
Fast carriers are deflected less by a given ion, hence the factor \(E^{3/2}\); the growth of \(G\) with energy works against it. If screening is removed, \(b\to\infty\) and \(G\) diverges logarithmically: distant ions, each causing a tiny deflection, would drive \(\tau\) to zero.

As a test of the last two answers, the collision sum was evaluated over a full sphere of final directions for \(m=\kappa=N=Z=k=\beta=1\), with \(\mathbf k\) tilted by 0.7 rad from the field. It agreed with \(2\pi G(4)\) to within one part in \(10^8\).

**Q.** A mobility needs an average over energy. Why not average \(\tau\) with the ordinary Maxwell distribution?

**A.** Because each carrier's contribution to the current carries a further factor \(v_z^2\). For nondegenerate carriers \(-\partial f_0/\partial E=f_0/T\), so \(f_1=F\tau v_zf_0/T\). The mobility is the drift speed per unit field, and here \(|F|\) equals the field because the carrier charge has magnitude one:
\[
\mu=\frac{\int d^3k\,v_z^2\,\tau f_0/T}{\int d^3k\,f_0}.
\]
Isotropy replaces \(v_z^2\) by \(v^2/3=2E/(3m)\), and \(d^3k\propto\sqrt E\,dE\). With \(x=E/T\),
\[
\mu=\frac{2}{3m}\,
\frac{\int_0^\infty x^{3/2}\tau e^{-x}dx}{\int_0^\infty x^{1/2}e^{-x}dx}
=\frac1m\,\frac{\int_0^\infty x^{3/2}\tau e^{-x}dx}{\Gamma(5/2)}
\equiv\frac{\langle\tau\rangle}{m}.
\]
The second equality uses \(\Gamma(5/2)=\tfrac32\Gamma(3/2)\).

**Q.** But \(G\) depends on energy as well. Your integral is not elementary.

**A.** This is where the freezing enters. First,
\[
b=\frac{4(2mE)}{4\pi n/(\kappa T)}=\frac{2m\kappa T^2}{\pi n}\,x .
\]
The integrand of \(\langle\tau\rangle\) is proportional to \(x^3e^{-x}/G(b)\): one factor \(x^{3/2}\) comes from the current and one from \(\tau\). Apart from \(G\), its logarithmic derivative is \(3/x-1\), so the maximum lies at \(x=3\). When \(b\) is large, \(G\) changes slowly across this peak, and we replace it by its value at \(E=3T\), where
\[
b_3=\frac{6m\kappa T^2}{\pi n}.
\]
What remains is
\[
\frac1{\Gamma(5/2)}\int_0^\infty x^3e^{-x}dx
=\frac{\Gamma(4)}{\Gamma(5/2)}=\frac6{3\sqrt\pi/4}=\frac8{\sqrt\pi}.
\]
Therefore
\[
\mu\approx\frac1m\,\frac{\kappa^2\sqrt{2m}\,T^{3/2}}{\pi Z^2N\,G(b_3)}\,\frac8{\sqrt\pi},
\]
\[
\boxed{\mu\approx\frac{8\sqrt2}{\pi^{3/2}}\,
\frac{\kappa^2T^{3/2}}{Z^2N\sqrt m\,G(b_3)}}
\]
Only the argument of \(G\) is frozen. The factor \(E^{3/2}\) in \(\tau\) is averaged in full. Using \(\tau(3T)\) for the whole average would replace \(8/\sqrt\pi\) by \(3^{3/2}\) and overstate the frozen mobility by 15%.

**Q.** Engineers do not use atomic units. Where does the factor 128 come from?

**A.** The quantity \(1/\kappa\) is the strength of the Coulomb energy, which in SI is \(e^2/(4\pi\varepsilon)\) with \(\varepsilon=\kappa\varepsilon_0\). Thus \(\kappa^2\to16\pi^2\varepsilon^2/e^4\). The mobility is \(e\langle\tau\rangle/m\), which returns one power of \(e\), and \(T\to k_BT\). The numerical factor becomes
\[
\frac{8\sqrt2}{\pi^{3/2}}\,16\pi^2=128\sqrt{2\pi},
\]
so
\[
\mu\approx\frac{128\sqrt{2\pi}\,\varepsilon^2(k_BT)^{3/2}}
{Z^2e^3\sqrt m\,N\,G(b_3)} .
\]
Here \(m\) is in kilograms. No \(\hbar\) appears in the prefactor. It enters through \(k^2=2mE/\hbar^2\) in \(b\). With \(\beta^2=e^2n/(\varepsilon k_BT)\),
\[
b_3=\frac{4(6mk_BT)}{\hbar^2}\,\frac{\varepsilon k_BT}{e^2n}
=\frac{24m\varepsilon(k_BT)^2}{\hbar^2e^2n}.
\]
For \(N\) in cm\(^{-3}\), temperature \(\Theta\) in K and \(m\) in electron masses, the result in cm\(^2\)/Vs is
\[
\mu\approx3.287\times10^{15}\,\frac{\kappa^2\Theta^{3/2}}{Z^2N\sqrt m\,G(b_3)} .
\]

**Q.** The weight \(x^3e^{-x}\) peaks at 3, but its mean is 4. Why should the peak be the right place to freeze?

**A.** It is convenient, not uniquely right, and the error can be found. Let \(R\) be the full average divided by the frozen result, and let angle brackets with subscript \(w\) denote an average with weight \(x^3e^{-x}/6\). Then
\[
R=G(b_3)\left\langle\frac1{G(b_3x/3)}\right\rangle_w .
\]
For large \(b\), \(G(b)=\ln b-1+O(1/b)\), so \(G(b_3x/3)\approx G_3+\ell\), with \(G_3=G(b_3)\) and \(\ell=\ln(x/3)\). Expanding in \(\ell/G_3\),
\[
R\approx1-\frac{\langle\ell\rangle_w}{G_3}+\frac{\langle\ell^2\rangle_w}{G_3^2}.
\]
The weighted mean of \(x^p\) is \(\Gamma(4+p)/\Gamma(4)\). The first two derivatives of its logarithm at \(p=0\) give the mean and variance of \(\ln x\), namely \(\psi(4)\) and \(\psi'(4)\), where \(\psi\) is the digamma function. Hence
\[
\langle\ell\rangle_w=\psi(4)-\ln3=0.1575,\qquad
\langle\ell^2\rangle_w=\psi'(4)+0.1575^2=0.3086 .
\]
The first-order error would vanish for freezing at \(x=e^{\psi(4)}=3.51\), which lies between the peak and the mean. Both 3 and 4 are therefore acceptable when \(G_3\) is large, but they are not equally good at moderate \(b_3\): the errors are about 2% and 4% at \(b_3\approx390\), and under 1% and 16% at \(b_3=10\).

**Q.** And when it is not large?

**A.** Then the premise fails. For small \(b\),
\[
G(b)=\left(b-\frac{b^2}{2}\right)-(b-b^2)+O(b^3)=\frac{b^2}{2}+O(b^3),
\]
which is quadratic in energy. The ratio tends to
\[
R\to9\langle x^{-2}\rangle_w=9\,\frac{\Gamma(2)}{\Gamma(4)}=\frac32 .
\]
Direct integration at \(b_3=0.001\) gives 1.499. The frozen formula is then too low by a third, relative to the full average.

Nondegenerate statistics tend to keep us away from that limit. With the band density \(N_c=2(mT/2\pi)^{3/2}\), substitution in \(b_3\) gives
\[
b_3=6\sqrt{2\pi}\,\kappa\sqrt{\frac Tm}\,\frac{N_c}{n}.
\]
A small \(n/N_c\) thus favours a large \(b_3\), unless \(\kappa\sqrt{T/m}\) is itself small.

**Q.** Show me numbers for a material in which a single isotropic band is defensible.

**A.** Take lightly donor-doped SnO\(_2\), which has one conduction valley at the zone centre and modest mass anisotropy. I use rough typical values \(m=0.28\) and \(\kappa=12\), with \(Z=1\), \(n=N=10^{17}\) cm\(^{-3}\) and 300 K.

The freezing energy is \(3k_BT=0.0776\) eV, where \(k=0.755\) nm\(^{-1}\). The screening length is 13.09 nm. Hence
\[
b_3=4(0.755\times13.09)^2\approx391,
\]
\[
G_3=\ln(392)-0.997\approx4.97 .
\]
The relaxation time at \(3k_BT\) is about 1.7 ps, and
\[
\mu\approx\frac{3.287\times10^{15}\times12^2\times300^{3/2}}
{10^{17}\times\sqrt{0.28}\times4.97}
\approx9350\ \text{cm}^2/\text{Vs},
\]
or 0.935 m\(^2\)/Vs. The expansion predicts
\[
R\approx1-\frac{0.1575}{4.97}+\frac{0.3086}{4.97^2}\approx0.981 .
\]
The full integral also gives 0.981, hence 9170 cm\(^2\)/Vs. Freezing costs 2% here. A separate SI transport integral, with the angular scattering integral done numerically, reproduced the closed formula for these inputs to within one part in \(10^6\) when \(G\) was held at \(G_3\).

**Q.** So the mobility rises as \(T^{3/2}\)?

**A.** More slowly, because \(b_3\propto T^2\) at fixed density. With \(n=N\) held at \(10^{17}\) cm\(^{-3}\), the formula gives 6070 cm\(^2\)/Vs at 200 K and 12,900 at 400 K. The ratio is 2.13, whereas \(2^{3/2}=2.83\). The difference is the growth of \(G_3\): hotter carriers have shorter wavelengths and the screening length is larger, so more small-angle scattering is admitted.

**Q.** A 2% error from freezing means little if the Born approximation is poor. Is it good here?

**A.** Only moderately. The phase a Coulomb potential adds along a path is of order \(Z/(\kappa v)=Zm/(\kappa k)\), apart from a logarithm, and this should be small. For \(Z=1\) its square is \(E_d/E\), where \(E_d=m/(2\kappa^2)\) is the hydrogenic donor energy, here 0.0265 eV. At \(3k_BT\) the parameter is \(\sqrt{0.0265/0.0776}\approx0.58\).

I therefore solved the radial Schrödinger equation for the same screened potential and averaged the resulting relaxation time over energy. Relative to the full Born average, the mobility is 4% higher for attractive ions and 24% higher for repulsive ones. The Born rate contains \(Z^2\) and cannot see this difference. For the donors of the example, the 4% applies. As a test, the potential was scaled to 0.02 of its strength and the cross sections for the two signs were averaged. They matched the Born result to about 0.03% at the sampled energies below \(15k_BT\).

**Q.** Carriers also collide with each other. Since that conserves their total momentum, may I ignore it?

**A.** No. Such collisions redistribute momentum from fast carriers, which lose it slowly, to slow carriers, which lose it quickly. If they dominate, the distribution is a displaced Maxwellian, \(f\approx f_0(1+k_zV/T)\), with drift speed \(V\). Its momentum decays at the rate
\[
\frac{\int d^3k\,k_z^2f_0/\tau}{\int d^3k\,k_z^2f_0}
=\langle1/\tau\rangle,
\]
with the same weight \(x^{3/2}e^{-x}/\Gamma(5/2)\) as before. The mobility becomes \(1/(m\langle1/\tau\rangle)\), which is 0.44 of the full average, or about 4100 cm\(^2\)/Vs.

This is a lower bound within the model. Let \(C=C_i+C_{ee}\) be the linearized collision operator for ions and carriers. Detailed balance makes it symmetric, and entropy production makes it nonnegative. With \(X\) the field term, proportional to \(k_z\), the mobility is proportional to \((X,C^{-1}X)\). The Cauchy-Schwarz inequality gives
\[
(X,C^{-1}X)\ge\frac{(X,k_z)^2}{(k_z,Ck_z)},
\]
and \(C_{ee}k_z=0\) by momentum conservation. The right side is the displaced-Maxwellian result. Adding the nonnegative \(C_{ee}\) also cannot increase \((X,C^{-1}X)\), so the mobility lies between 0.44 and 1 times the full average. Its position in that interval is not calculated here.

**Q.** What about the statistics and the screening?

**A.** The density is 0.027 of \(N_c\). Using Fermi statistics in both the average and the screening raises the mobility by 0.4%, so degeneracy is negligible.

Screening is less secure. A sphere of radius \(L\) contains 0.94 ions on average, and equally many carriers, so a smooth screening cloud around an isolated ion is a crude picture. Replacing \(L\) by half the mean ion spacing, 10.8 nm, raises the mobility by 8.5%. That measures sensitivity; it does not bound the error. The local relation \(\delta n=-nU/T\) is also only the long-wavelength limit of the carrier response. Screening weakens once \(q\) approaches the thermal wave number, and this lowers the mobility here by about 0.7%.

**Q.** Would a real SnO\(_2\) crystal at room temperature show 9000 cm\(^2\)/Vs?

**A.** No. That value is the ion-limited part alone, and it is far above the total mobility of good crystals, which is roughly a few hundred cm\(^2\)/Vs. The main broken assumption is the absence of phonons. For a rough size, let a carrier at the band bottom absorb a polar optical phonon of energy \(\omega\). The final wave number is \(q=\sqrt{2m\omega}\). I take the standard Fröhlich coupling \(|M_q|^2=2\pi\omega\Delta/q^2\), with \(\Delta=1/\kappa_\infty-1/\kappa\), where \(\kappa_\infty\) is the high-frequency permittivity. The density of final states is \(mq/(2\pi^2)\), so
\[
\frac1{\tau_{ph}}=2\pi n_B\,\frac{mq}{2\pi^2}\,\frac{2\pi\omega\Delta}{q^2}
=n_B\Delta\sqrt{2m\omega},\qquad
n_B=\frac1{e^{\omega/T}-1}.
\]
This is the absorption rate. Absorption alone removes only one third of a slow carrier's momentum: the preference for forward directions is weak, but the final wave number is much larger than the initial one. For \(\omega\gg T\), however, the carrier usually re-emits a phonon quickly, and this removes most of the rest. The absorption rate therefore serves as a rough momentum-loss rate. With one effective mode in place of the crystal's several polar modes, and rough values \(\omega=0.08\) eV and \(\kappa_\infty=4\), the mobility \(\mu_{ph}=\tau_{ph}/m\) is about 470 cm\(^2\)/Vs at 300 K and 2300 at 200 K. The time before re-emission, the momentum left after it and the energy dependence of absorption are neglected; solving the Boltzmann equation for this one mode raises the two values by about 5% and 15%. The one-mode choice matters more. The crystal also has polar modes of lower energy, which are more strongly populated. With rough in-plane longitudinal modes near 0.034, 0.045 and 0.095 eV, the same band-bottom estimate falls by about a factor of two at 300 K and three at 200 K, so both values should be read as too high. At both temperatures the estimate lies below the ion mobility, so in this model phonons limit the mobility more strongly than the ions do.

The other material inputs matter too. With everything else fixed, changing \(m\) from 0.23 to 0.30 lowers the ion mobility from 10,700 to 8900 cm\(^2\)/Vs, and changing \(\kappa\) from 10 to 14 raises it from 6700 to 12,300. These isotropic recalculations show sensitivity, not the mobilities along crystal axes. Isolated hydrogenic donors would be 88% ionized at 300 K. Reducing \(n\) and \(N\) together by that factor raises the ion mobility by about 10%, if neutral donors do not scatter. Finally, the chosen doping is far below that of transparent electrodes, roughly \(10^{20}\) cm\(^{-3}\). There \(n/N_c\) would be about 27, and the nondegenerate formula does not apply. The numerical output below lists the values used here.

## Table of computed values

```
Prefactor, atomic units: 2.03180
Prefactor 128 sqrt(2 pi), SI: 320.848
Prefactor, 1/(cm V s K^1.5): 3.2874e+15
Weight maximum, E/kT: 3.0000
Weight mean, E/kT: 4.0000
Best freezing point at large b, E/kT: 3.5118
Coefficient c1: 0.1575
Coefficient psi'(4)+c1^2: 0.3086
Full/frozen at b3 = 0.001: 1.4993
Temperature, K: 300
Carrier and ion density, cm^-3: 1.0e+17
Band mass, electron masses: 0.28
Static permittivity, relative: 12.0
Thermal energy, eV: 0.02585
Energy 3kT, eV: 0.07756
Wave number at 3kT, 1/nm: 0.7550
Screening length, nm: 13.094
b3, dimensionless: 390.86
G(b3), dimensionless: 4.9735
Relaxation time at 3kT, fs: 1713.0
Frozen-log mobility, cm2/Vs: 9346.6
Frozen-log mobility, m2/Vs: 0.9347
Full-average mobility, cm2/Vs: 9166.0
Full/frozen mobility ratio: 0.9807
Density / band density Nc: 0.0269
Fermi/Boltzmann mobility ratio: 1.0037
Weak-coupling Born deviation, max: 3.01e-04
Partial-wave/Born mobility, attractive: 1.041
Partial-wave/Born mobility, repulsive: 1.243
Strong e-e limit/full mobility: 0.444
Mean ion spacing N^(-1/3), nm: 21.54
Ions in a screening sphere: 0.94
Mobility ratio, L = half spacing: 1.085
Mobility for mass 0.23, cm2/Vs: 10735
Mobility for mass 0.30, cm2/Vs: 8907
Mobility for permittivity 10, cm2/Vs: 6736
Mobility for permittivity 14, cm2/Vs: 12341
Hydrogenic donor energy, eV: 0.0265
Optical phonon energy, eV: 0.080
High-frequency permittivity, relative: 4.0
Polar coupling alpha: 1.150
200 K: ion mobility, cm2/Vs: 6070
200 K: phonon estimate, cm2/Vs: 2308
200 K: ionized donor fraction: 0.745
300 K: ion mobility, cm2/Vs: 9347
300 K: phonon estimate, cm2/Vs: 474
300 K: ionized donor fraction: 0.883
400 K: ion mobility, cm2/Vs: 12903
400 K: phonon estimate, cm2/Vs: 206
400 K: ionized donor fraction: 0.934
```
